# Constraint counting and network rigidity in silica and silicon nitride: test program

```python
"""Constraint counting and rigidity in silica, silicon nitride and oxynitrides.

Result under test: with r/2 stretching and 2r-3 bending constraints at an atom
of coordination r, the excess n_c - 3 per atom equals (S - F)/N, where
  N = atoms in the periodic cell, n_c = constraints per atom,
  F = zero modes (3 translations included), S = states of self-stress.
Random misfits, each storing mean energy eps0 before relaxation, leave the
mean energy eps0*(n_c - 3 + F/N) per atom after linearised relaxation in a
fixed cell. Buckling along zero modes, which can lower the energy of the
symmetric network even for tiny misfits, is not included.
Lengths are in units of the bond length, energies in units of eps0.
"""
from fractions import Fraction
from itertools import combinations, product
import numpy as np

rng = np.random.default_rng(7)
RANK_TOL = 1e-9


def stretch_row(n_atoms, i, j, vec):
    """First-order change of the length of bond i-j; vec points from i to j."""
    row = np.zeros((n_atoms, 3))
    unit = vec / np.linalg.norm(vec)
    row[j] += unit
    row[i] -= unit
    return row.ravel()


def angle_row(n_atoms, i, j, vec_j, k, vec_k):
    """First-order change of the angle j-i-k with apex i."""
    row = np.zeros((n_atoms, 3))
    len_j, len_k = np.linalg.norm(vec_j), np.linalg.norm(vec_k)
    uj, uk = vec_j / len_j, vec_k / len_k
    cosine = uj @ uk
    sine = np.sqrt(1 - cosine**2)
    grad_j = -(uk - cosine * uj) / (len_j * sine)
    grad_k = -(uj - cosine * uk) / (len_k * sine)
    row[j] += grad_j
    row[k] += grad_k
    row[i] -= grad_j + grad_k
    return row.ravel()


def rank_of(matrix):
    s = np.linalg.svd(matrix, compute_uv=False)
    return int(np.sum(s > RANK_TOL * s[0]))


def local_bending_count(directions):
    """Independent angle constraints at one atom, beyond its bond lengths."""
    vecs = np.array(directions, float)
    r = len(vecs)
    rows = [stretch_row(r + 1, 0, j + 1, vecs[j]) for j in range(r)]
    rows += [angle_row(r + 1, 0, j + 1, vecs[j], k + 1, vecs[k])
             for j, k in combinations(range(r), 2)]
    return rank_of(np.array(rows)) - r


tetra = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
planar = [(np.cos(t), np.sin(t), 0) for t in 2 * np.pi * np.arange(3) / 3]
bend = {4: local_bending_count(tetra),
        3: local_bending_count(tetra[:3]),
        2: local_bending_count(tetra[:2])}
bend_planar = local_bending_count(planar)
for r, count in bend.items():
    assert count == 2 * r - 3
assert bend_planar == bend[3] - 1

per_atom = {r: Fraction(r, 2) + bend[r] for r in bend}
nc_oxide = (per_atom[4] + 2 * per_atom[2]) / 3
nc_oxide_free = (per_atom[4] + 2 * (per_atom[2] - 1)) / 3
nc_nitride = (3 * per_atom[4] + 4 * per_atom[3]) / 7
nc_nitride_planar = (3 * per_atom[4] + 4 * (Fraction(3, 2) + bend_planar)) / 7


def silica_positions():
    """Cristobalite connectivity: Si on diamond sites, O at midpoints."""
    fcc = np.array([(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)])
    silicon = np.vstack([fcc, fcc + 0.25])
    oxygen = np.array([f + np.array(t) / 8 for f in fcc for t in tetra])
    return np.eye(3) * 8 / np.sqrt(3), silicon, oxygen


def nitride_positions():
    """Beta silicon nitride connectivity, cell doubled along its short axis."""
    a, c = 4.4, 1.68
    cell = np.array([(a, 0, 0), (-a / 2, a * np.sqrt(3) / 2, 0), (0, 0, 2 * c)])

    def sixfold(x, y):
        return [(x, y, .25), (-y, x - y, .25), (y - x, -x, .25),
                (-x, -y, .75), (y, y - x, .75), (x - y, x, .75)]

    def double(sites):
        sites = np.array(sites)
        return np.vstack([(sites + (0, 0, m)) / (1, 1, 2) for m in (0, 1)])

    silicon = double(sixfold(0.17, 0.77))
    nitrogen = double(sixfold(0.33, 0.03)
                      + [(1 / 3, 2 / 3, .25), (2 / 3, 1 / 3, .75)])
    return cell, silicon, nitrogen


def constraint_matrix(structure, anion_r, anion_angles, distortion):
    """Rows: all bonds, 5 angles per Si, and the anion angles if wanted."""
    cell, cations, anions = structure
    n_cat, n = len(cations), len(cations) + len(anions)
    neighbours = [[] for _ in range(n)]
    for i, site in enumerate(cations):
        found = []
        for j, other in enumerate(anions):
            base = other - site
            base = base - np.round(base)
            for shift in product((-1, 0, 1), repeat=3):
                vec = (base + shift) @ cell
                found.append((np.linalg.norm(vec), n_cat + j, vec))
        found.sort(key=lambda item: item[0])
        assert found[4][0] > 1.3 * found[3][0]
        for _, j, vec in found[:4]:
            neighbours[i].append((j, vec))
            neighbours[j].append((i, -vec))
    assert all(len(neighbours[j]) == anion_r for j in range(n_cat, n))
    moves = distortion * rng.standard_normal((n, 3))
    neighbours = [[(j, v + moves[j] - moves[i]) for j, v in near]
                  for i, near in enumerate(neighbours)]
    rows = [stretch_row(n, i, j, v)
            for i in range(n_cat) for j, v in neighbours[i]]
    for i in range(n):
        if i >= n_cat and not anion_angles:
            continue
        pairs = list(combinations(neighbours[i], 2))
        if i < n_cat:
            pairs = pairs[:5]      # the sixth angle at Si depends on these
        rows += [angle_row(n, i, j, vj, k, vk) for (j, vj), (k, vk) in pairs]
    return np.array(rows), n


def mean_frozen_energy(matrix, samples=4000):
    """Relax misfits to linear order, unequal springs; return mean and error."""
    stiffness = rng.uniform(0.5, 2.0, len(matrix))
    misfit = (np.sqrt(2 / stiffness)[:, None]
              * rng.standard_normal((len(matrix), samples)))
    root = np.sqrt(stiffness)[:, None]
    shift = np.linalg.lstsq(root * matrix, root * misfit, rcond=RANK_TOL)[0]
    residual = matrix @ shift - misfit
    energy = 0.5 * np.sum(stiffness[:, None] * residual**2, axis=0)
    return energy.mean(), energy.std(ddof=1) / np.sqrt(samples)


print("Independent bending constraints at one atom (numerical rank):")
print(f"  Si, r=4: {bend[4]};  N pyramidal, r=3: {bend[3]};"
      f"  N planar: {bend_planar};  O, r=2: {bend[2]}")
print("Constraints carried by one atom: "
      f"Si {float(per_atom[4]):.1f}, N {float(per_atom[3]):.1f}, "
      f"O {float(per_atom[2]):.1f}")
for label, value in [("SiO2, O angle counted", nc_oxide),
                     ("SiO2, O angle free", nc_oxide_free),
                     ("Si3N4, three angles at N", nc_nitride),
                     ("Si3N4, planar N", nc_nitride_planar)]:
    print(f"n_c per atom, {label}: {value} = {float(value):.3f}; "
          f"excess {float(value - 3):.3f}")

cases = [
    ("distorted SiO2, O angle counted", silica_positions(), 2, True, 0.08,
     nc_oxide),
    ("distorted SiO2, O angle free", silica_positions(), 2, False, 0.08,
     nc_oxide_free),
    ("symmetric SiO2, O angle free", silica_positions(), 2, False, 0.0,
     nc_oxide_free),
    ("distorted Si3N4", nitride_positions(), 3, True, 0.08, nc_nitride),
]
print("Periodic networks (F with 3 translations; linearised energy, eps0/atom):")
for label, structure, anion_r, angles, distortion, expected_nc in cases:
    matrix, n = constraint_matrix(structure, anion_r, angles, distortion)
    n_con = len(matrix)
    rank = rank_of(matrix)
    floppy, stress = 3 * n - rank, n_con - rank
    assert Fraction(n_con, n) == expected_nc
    if distortion > 0:
        assert floppy == 3         # nothing but rigid translations
    else:
        assert floppy > 3          # symmetry permits internal zero modes
    energy, error = mean_frozen_energy(matrix)
    predicted = float(expected_nc) - 3 + floppy / n
    assert abs(energy / n - predicted) < 5 * error / n
    print(f" {label}:")
    print(f"  N={n}, constraints={n_con}, rank={rank}, F={floppy}, S={stress}")
    print(f"  frozen energy: relaxed {energy / n:.3f} +/- {error / n:.3f},"
          f" predicted {predicted:.3f}; 3/N = {3 / n:.3f}")

print("Oxynitride (SiO2)_(1-x)(Si3N4)_x, excess per atom:")
for x in (Fraction(1, 10), Fraction(1, 2)):
    n_si, n_o, n_n = 1 + 2 * x, 2 * (1 - x), 4 * x
    atoms = n_si + n_o + n_n
    total = n_si * per_atom[4] + n_o * per_atom[2] + n_n * per_atom[3]
    counted = total / atoms - 3
    free = (total - n_o) / atoms - 3
    assert counted == (2 + 16 * x) / (3 + 4 * x)
    assert free == 18 * x / (3 + 4 * x)
    print(f"  x={float(x):.1f}, N/(N+O)={float(n_n / (n_n + n_o)):.3f}: "
          f"O angle counted {float(counted):.3f}, free {float(free):.3f}")

print("finished without a failed check")
```

Running it gives:

```
Independent bending constraints at one atom (numerical rank):
  Si, r=4: 5;  N pyramidal, r=3: 3;  N planar: 2;  O, r=2: 1
Constraints carried by one atom: Si 7.0, N 4.5, O 2.0
n_c per atom, SiO2, O angle counted: 11/3 = 3.667; excess 0.667
n_c per atom, SiO2, O angle free: 3 = 3.000; excess 0.000
n_c per atom, Si3N4, three angles at N: 39/7 = 5.571; excess 2.571
n_c per atom, Si3N4, planar N: 5 = 5.000; excess 2.000
Periodic networks (F with 3 translations; linearised energy, eps0/atom):
 distorted SiO2, O angle counted:
  N=24, constraints=88, rank=69, F=3, S=19
  frozen energy: relaxed 0.786 +/- 0.004, predicted 0.792; 3/N = 0.125
 distorted SiO2, O angle free:
  N=24, constraints=72, rank=69, F=3, S=3
  frozen energy: relaxed 0.126 +/- 0.002, predicted 0.125; 3/N = 0.125
 symmetric SiO2, O angle free:
  N=24, constraints=72, rank=60, F=12, S=12
  frozen energy: relaxed 0.498 +/- 0.003, predicted 0.500; 3/N = 0.125
 distorted Si3N4:
  N=28, constraints=156, rank=81, F=3, S=75
  frozen energy: relaxed 2.681 +/- 0.007, predicted 2.679; 3/N = 0.107
Oxynitride (SiO2)_(1-x)(Si3N4)_x, excess per atom:
  x=0.1, N/(N+O)=0.182: O angle counted 1.059, free 0.529
  x=0.5, N/(N+O)=0.667: O angle counted 2.000, free 1.800
finished without a failed check
```
